# Erosion speed of a sputtered film from ion current and yield: test program

```python
"""Steady sputter erosion speed: v = J*Y/(e*N).

J: singly charged primary-ion current per area of target surface
Y: target atoms removed per ion (all target elements, no primary ions)
e: elementary charge; N: atoms per volume in the undisturbed target
Example: HfO2 film under Cs+ ions of about 1 keV, rough assumed inputs.
Numerical tests: a mixed surface layer, random ion-by-ion removal, beam
projection, and a raster sum. The layer model contains the atom balance, so
its steady speed must equal J*Y/(e*N) once the yield is set; agreement shows
that the steady state is reached, and is no independent proof of the law.
"""
import numpy as np
from scipy.constants import e, N_A
from scipy.integrate import solve_ivp

# Inputs
beam_current = 80e-9          # A
raster_side = 300e-6          # m
sputter_yield = 2.0           # target atoms per ion
film_density = 9.5            # g/cm3
molar_mass = 178.49 + 2 * 15.999   # g/mol, HfO2
crater_depth = 15.0           # nm
film_thickness = 20.0         # nm


def erosion_speed(current_density, atoms_per_ion, atom_density):
    """Speed in m/s from SI inputs."""
    return current_density * atoms_per_ion / (e * atom_density)


J = beam_current / raster_side**2                       # A/m2
formula_density = film_density * 1e6 * N_A / molar_mass  # 1/m3
N = 3 * formula_density                                 # atoms/m3
v = erosion_speed(J, sputter_yield, N)                  # m/s
v_nm = v * 1e9
flux_nm = J / e * 1e-18                                 # ions/(nm2 s)
N_nm = N * 1e-27                                        # atoms/nm3
crater_time = crater_depth / v_nm

# Mixed surface layer of fixed thickness, order of species: Hf, O, Cs.
# Every ion is implanted; species leave in proportion to surface fraction.
layer_thickness = 3.0         # nm, illustrative
cs_fraction = 0.10            # steady atomic fraction of retained Cs
oxygen_preference = 1.5       # O to Hf ratio of component yields
cs_volume = 0.020             # nm3 per retained Cs
hf_volume_share = 0.20        # share of the HfO2 formula volume
formula_volume = 3 / N_nm
volumes = np.array([hf_volume_share * formula_volume,
                    (1 - hf_volume_share) * formula_volume / 2,
                    cs_volume])
bulk = np.array([N_nm / 3, 2 * N_nm / 3, 0.0])
hf_component = (sputter_yield * (1 / 3 + 2 / (3 * oxygen_preference))
                / (1 - cs_fraction))
component_yields = np.array([hf_component,
                             oxygen_preference * hf_component,
                             1 / cs_fraction])
implanted = np.array([0.0, 0.0, flux_nm])


def layer_rates(time, state):
    """State: three areal densities, surface depth, ejected Hf, ejected O."""
    areal = state[:3]
    removed = flux_nm * component_yields * areal / areal.sum()
    # Fixed layer volume sets how fast fresh solid must enter from below.
    speed = volumes @ (removed - implanted)
    change = bulk * speed + implanted - removed
    return np.concatenate([change, [speed], removed[:2]])


start = np.concatenate([bulk * layer_thickness, np.zeros(3)])
t_late, t_end = 700.0, 800.0
run = solve_ivp(layer_rates, (0, t_end), start, method="LSODA",
                rtol=1e-10, atol=1e-10, dense_output=True)
assert run.success
late, end = run.sol(t_late), run.sol(t_end)
layer_speed = (end[3] - late[3]) / (t_end - t_late)
ejected = (end[4:] - late[4:]) / (flux_nm * (t_end - t_late))
counted_yield = ejected.sum()
speed_from_count = erosion_speed(J, counted_yield, N) * 1e9
assert abs(layer_speed / speed_from_count - 1) < 1e-5
assert abs(counted_yield / sputter_yield - 1) < 1e-5
assert abs(ejected[1] / ejected[0] - 2) < 1e-4
surface_ratio = end[1] / end[0]
assert abs(surface_ratio - 2) > 0.2      # surface itself is not HfO2
layer_density = end[:2].sum() / layer_thickness
wrong_speed = flux_nm * counted_yield / layer_density
assert abs(wrong_speed / layer_speed - 1) > 0.05

# Transient: compare model depth with v*t, at the crater time inside the film
# and at late times, for which the model solid continues below 20 nm.
initial_rates = layer_rates(0, start)
initial_speed = initial_rates[3]
initial_yield = initial_rates[4:].sum() / flux_nm
assert initial_speed > 0
model_depth = run.sol(crater_time)[3]
depth_offset = crater_depth - model_depth
late_offset = v_nm * t_end - end[3]
earlier_offset = v_nm * t_late - late[3]
assert abs(late_offset - earlier_offset) < 1e-3   # offset becomes constant
assert model_depth + layer_thickness < film_thickness

# Random ions on a patch of lattice columns; the clock is the landed charge.
rng = np.random.default_rng(7)
columns, ion_count = 3600, 400000
spacing = N ** (-1 / 3)
patch_area = columns * spacing**2
random_ratios = []
for double_fraction in (0.0, 0.1, 1.0):
    charge_number = 1 + (rng.random(ion_count) < double_fraction)
    removed_atoms = rng.poisson(sputter_yield, ion_count)
    hit_column = rng.integers(columns, size=ion_count)
    depths = spacing * np.bincount(hit_column, weights=removed_atoms,
                                   minlength=columns)
    elapsed = e * charge_number.sum() / (J * patch_area)
    ratio = depths.mean() / elapsed / v
    # Counting noise is about 0.12 percent; allow five times that.
    assert abs(ratio * (1 + double_fraction) - 1) < 0.006
    random_ratios.append(ratio)

# Footprint of a unit-area beam on a surface tilted by 45 degrees.
tilt = np.pi / 4
normal = np.array([0.0, np.sin(tilt), np.cos(tilt)])
direction = np.array([0.0, 0.0, 1.0])
sides = [np.array([1.0, 0.0, 0.0]), np.array([0.0, 1.0, 0.0])]
cast = [s - direction * (s @ normal) / (direction @ normal) for s in sides]
tilt_factor = 1 / np.linalg.norm(np.cross(cast[0], cast[1]))
assert abs(tilt_factor - np.cos(tilt)) < 1e-12

# Local current density from a raster of Gaussian beam spots.
spot_fwhm = 40e-6             # m
spot_sigma = spot_fwhm / (2 * np.sqrt(2 * np.log(2)))
pixels = 128
pixel_centres = ((np.arange(pixels) + 0.5) / pixels - 0.5) * raster_side


def line_density(position):
    """Mean normalized spot profile along one axis, 1/m."""
    profile = np.exp(-(position - pixel_centres)**2 / (2 * spot_sigma**2))
    return profile.mean() / (np.sqrt(2 * np.pi) * spot_sigma)


centre_ratio = beam_current * line_density(0)**2 / J
edge_ratio = (beam_current * line_density(0)
              * line_density(raster_side / 2) / J)
gate_ratio = beam_current * line_density(50e-6)**2 / J
assert abs(centre_ratio - 1) < 1e-4
assert abs(gate_ratio - 1) < 1e-4
assert abs(edge_ratio - 0.5) < 0.01

# Unsuppressed electrons leaving the target add to the current reading.
electrons_per_ion = 0.1       # rough assumed value
false_speed = erosion_speed(J * (1 + electrons_per_ion), sputter_yield, N)

print("INPUTS AND MAIN RESULT")
print(f"Beam current: {beam_current*1e9:.1f} nA")
print(f"Raster side: {raster_side*1e6:.0f} um")
print(f"Sputter yield: {sputter_yield:.2f} atoms/ion")
print(f"Film density: {film_density:.2f} g/cm3")
print(f"Molar mass of HfO2: {molar_mass:.3f} g/mol")
print(f"Elementary charge: {e:.6e} C")
print(f"Current density J: {J*100:.2f} uA/cm2")
print(f"Ion flux J/e: {flux_nm:.4f} ions/(nm2 s)")
print(f"HfO2 formula-unit density: {formula_density*1e-27:.3f} 1/nm3")
print(f"Atomic density N: {N_nm:.3f} atoms/nm3")
print(f"Volume removed per ion Y/N: {sputter_yield/N_nm:.5f} nm3")
print(f"Erosion speed v: {v_nm:.4f} nm/s = {v_nm*60:.3f} nm/min")
print(f"Film thickness: {film_thickness:.1f} nm")
print(f"Time for {crater_depth:.1f} nm crater: {crater_time:.2f} s")
print("MIXED-LAYER MODEL")
print(f"Layer thickness: {layer_thickness:.1f} nm")
print(f"Steady Cs atomic fraction: {end[2]/end[:3].sum():.4f}")
print(f"O/Hf component-yield ratio: {oxygen_preference:.2f}")
print(f"Volumes Hf, O, Cs: {np.round(volumes, 5)} nm3")
print(f"Initial yield: {initial_yield:.4f} atoms/ion")
print(f"Initial surface speed: {initial_speed:.4f} nm/s")
print(f"Late counted yield: {counted_yield:.6f} atoms/ion")
print(f"Late surface speed: {layer_speed:.6f} nm/s")
print(f"Speed from J*Y/(e*N): {speed_from_count:.6f} nm/s")
print(f"Sputtered O/Hf ratio: {ejected[1]/ejected[0]:.5f}")
print(f"Surface-layer O/Hf ratio: {surface_ratio:.4f}")
print(f"Target-atom density in layer: {layer_density:.3f} atoms/nm3")
print(f"Wrong speed from layer density: {wrong_speed:.4f} nm/s")
print(f"Model depth at crater time: {model_depth:.3f} nm")
print(f"Depth offset v*t - model: {depth_offset:.3f} nm")
print(f"Final constant offset: {late_offset:.3f} nm")
print("RANDOM IONS: speed / [J*Y/(e*N)]")
print(f"All singly charged: {random_ratios[0]:.4f}")
print(f"10% of ions doubly charged: {random_ratios[1]:.4f}")
print(f"All doubly charged: {random_ratios[2]:.4f}")
print("OTHER EFFECTS")
print(f"J/J_beam at 45 deg tilt: {tilt_factor:.4f}")
print(f"Beam spot FWHM: {spot_fwhm*1e6:.0f} um")
print(f"Local J / (I/A), crater centre: {centre_ratio:.5f}")
print(f"Local J / (I/A), 50 um off in x and y: {gate_ratio:.5f}")
print(f"Local J / (I/A), middle of raster edge: {edge_ratio:.4f}")
print(f"Assumed electrons per ion: {electrons_per_ion:.2f}")
print(f"False speed from raw current: {false_speed*1e9:.4f} nm/s")
for trial_yield in (1.5, 2.5):
    trial = erosion_speed(J, trial_yield, N) * 1e9
    print(f"Speed if Y = {trial_yield:.1f} atoms/ion: {trial:.4f} nm/s")
trial = erosion_speed(J, sputter_yield, N * 9.0 / film_density) * 1e9
print(f"Speed if film density = 9.0 g/cm3: {trial:.4f} nm/s")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS AND MAIN RESULT
Beam current: 80.0 nA
Raster side: 300 um
Sputter yield: 2.00 atoms/ion
Film density: 9.50 g/cm3
Molar mass of HfO2: 210.488 g/mol
Elementary charge: 1.602177e-19 C
Current density J: 88.89 uA/cm2
Ion flux J/e: 5.5480 ions/(nm2 s)
HfO2 formula-unit density: 27.180 1/nm3
Atomic density N: 81.540 atoms/nm3
Volume removed per ion Y/N: 0.02453 nm3
Erosion speed v: 0.1361 nm/s = 8.165 nm/min
Film thickness: 20.0 nm
Time for 15.0 nm crater: 110.23 s
MIXED-LAYER MODEL
Layer thickness: 3.0 nm
Steady Cs atomic fraction: 0.1000
O/Hf component-yield ratio: 1.50
Volumes Hf, O, Cs: [0.00736 0.01472 0.02   ] nm3
Initial yield: 2.3045 atoms/ion
Initial surface speed: 0.0537 nm/s
Late counted yield: 2.000000 atoms/ion
Late surface speed: 0.136081 nm/s
Speed from J*Y/(e*N): 0.136081 nm/s
Sputtered O/Hf ratio: 2.00000
Surface-layer O/Hf ratio: 1.3333
Target-atom density in layer: 72.540 atoms/nm3
Wrong speed from layer density: 0.1530 nm/s
Model depth at crater time: 14.842 nm
Depth offset v*t - model: 0.158 nm
Final constant offset: 0.156 nm
RANDOM IONS: speed / [J*Y/(e*N)]
All singly charged: 0.9992
10% of ions doubly charged: 0.9093
All doubly charged: 0.4998
OTHER EFFECTS
J/J_beam at 45 deg tilt: 0.7071
Beam spot FWHM: 40 um
Local J / (I/A), crater centre: 1.00000
Local J / (I/A), 50 um off in x and y: 1.00000
Local J / (I/A), middle of raster edge: 0.5000
Assumed electrons per ion: 0.10
False speed from raw current: 0.1497 nm/s
Speed if Y = 1.5 atoms/ion: 0.1021 nm/s
Speed if Y = 2.5 atoms/ion: 0.1701 nm/s
Speed if film density = 9.0 g/cm3: 0.1436 nm/s
ALL CHECKS PASSED
```
